**Second-order Fröhlich shift and its slope at the emission threshold**

The program tests the shift $\Delta(k)=-\alpha\hbar\omega\arcsin(x)/x$ for $x=k/k_0<1$, where $\alpha$ is the Fröhlich constant, $\hbar\omega$ the LO phonon energy, $m$ the band mass and $k_0=\sqrt{2m\omega/\hbar}$. It asserts that the formula agrees with a momentum sum in SI units and with diagonalization of a discretized one-phonon Hamiltonian extrapolated to weak coupling. Finite differences of a separate quadrature confirm the slope and its approach to $-\alpha\hbar\omega/\sqrt{2(1-x)}$ just below threshold. Further assertions cover the real shift and emission rate above threshold, the vanishing real shift from phonon absorption, and the spurious maximum of the second-order band. The self-consistent one-phonon equation is compared with diagonalization at three momenta, and its slope is shown to fall towards zero near the end of the band. For rough GaAs-like parameters the output gives $\alpha=0.0716$ and a shift that goes from −2.58 meV at rest to −4.05 meV at threshold. It also gives an absorption broadening of 1.5 meV at 300 K and, for a field across the motion, a field smearing of 1.8 meV. Both are far wider than the 0.04 meV between the spurious maximum and threshold.

## Check in Python

```python
"""
Second-order Froehlich shift of a moving electron, zero temperature:
    shift(k) = -alpha * hbar*omega * arcsin(x) / x,   x = k/k0 < 1,
    k0 = sqrt(2 m omega / hbar)  (phonon-emission threshold).
The slope of the shift tends to minus infinity as x -> 1 from below.
alpha: Froehlich constant; m: band mass; hbar*omega: LO phonon energy.
Reduced units: energy in hbar*omega, wavenumber in k0.
"Self-consistent" means the one-phonon equation whose continuum edge
is lowered by the polaron energy alpha of the electron at rest.
"""
import cmath
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi
hbar, e, m0 = const.hbar, const.e, const.m_e
eps0, kB = const.epsilon_0, const.k
meV = 1e-3 * e


def shift_formula(x):
    """Derived shift divided by alpha, below threshold."""
    return -np.arcsin(x) / x


def slope_formula(x):
    """Derived slope of the shift divided by alpha, below threshold."""
    return -1 / (x * np.sqrt(1 - x * x)) + np.arcsin(x) / x**2


def shift_quadrature(x, phonon=1, kappa=0.0):
    """Complex shift / alpha by radial quadrature.
    phonon=+1: emission, -1: absorption; kappa: static screening."""
    eta = 1e-13
    edges = {0.0, x, 10.0}
    disc = x * x - phonon
    if disc >= 0:
        edges |= {abs(x - np.sqrt(disc)), x + np.sqrt(disc)}
    edges = sorted(edges) + [np.inf]

    def integrand(q):
        base = phonon + q * q - 1j * eta
        logs = cmath.log(base + 2*x*q) - cmath.log(base - 2*x*q)
        return logs / q * (q * q / (q * q + kappa**2))**2

    total = 0j
    for lo, hi in zip(edges[:-1], edges[1:]):
        opts = dict(epsabs=1e-11, epsrel=1e-11, limit=200)
        total += quad(lambda q: integrand(q).real, lo, hi, **opts)[0]
        total += 1j * quad(lambda q: integrand(q).imag, lo, hi, **opts)[0]
    return -total / (2 * pi * x)


def momentum_grid(nq=40, nmu=24):
    """Gauss grid in phonon wavenumber q (0..infinity) and cosine mu."""
    t, wt = np.polynomial.legendre.leggauss(nq)
    theta = pi / 4 * (t + 1)
    mu, wmu = np.polynomial.legendre.leggauss(nmu)
    q, wq = np.tan(theta), pi / 4 * wt / np.cos(theta)**2
    qq, mm = np.meshgrid(q, mu, indexing="ij")
    return qq.ravel(), mm.ravel(), np.outer(wq, wmu).ravel()


def shift_diagonalization(x, alpha, edge_lowering=0.0):
    """Lowest level of the zero- plus one-phonon Hamiltonian minus x^2."""
    q, mu, w = momentum_grid()
    h = np.zeros((q.size + 1, q.size + 1))
    h[0, 0] = x * x
    idx = np.arange(1, q.size + 1)
    h[idx, idx] = 1 - edge_lowering + x * x + q * q - 2 * x * q * mu
    h[0, 1:] = h[1:, 0] = np.sqrt(alpha / pi * w)
    low = eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low - x * x


def shift_selfconsistent(x, alpha):
    """Root of the closed self-consistent one-phonon equation."""
    def residual(d):
        ratio = min(1.0, x / np.sqrt(1 - alpha - d))
        return d + alpha / x * np.arcsin(ratio)
    top = min(0.0, 1 - alpha - x * x)
    return brentq(residual, -3 * alpha - 0.01, top, xtol=1e-15, rtol=1e-15)


def slope_selfconsistent(x, alpha, h=1e-6):
    """Slope of the whole self-consistent band x^2 + shift."""
    up = (x + h)**2 + shift_selfconsistent(x + h, alpha)
    down = (x - h)**2 + shift_selfconsistent(x - h, alpha)
    return (up - down) / (2 * h)


# ---------- example parameters: rough regime of an n-type GaAs channel
mass_ratio, phonon_meV, eps_inf, eps_static = 0.067, 36.0, 10.9, 12.9
gap_eV, lattice_nm = 1.42, 0.565
density_cm3, field_kVcm, layer_nm = 1e16, 1.0, 100.0
m, Eph = mass_ratio * m0, phonon_meV * meV
omega = Eph / hbar
k0 = np.sqrt(2 * m * omega / hbar)
v0 = hbar * k0 / m
diel = 1 / eps_inf - 1 / eps_static
alpha = e**2 * diel * k0 / (8 * pi * eps0 * Eph)
coupling = e**2 * Eph * diel / (2 * eps0)   # volume * q^2 * |V_q|^2

# ---------- coupling strength: displaced oscillator and static charges
n = np.arange(60)
g = 0.3
ladder = np.diag(np.sqrt(n[1:]), 1)
osc = np.diag(n.astype(float)) + g * (ladder + ladder.T)
assert abs(np.linalg.eigvalsh(osc)[0] + g * g) < 1e-10
r = 10e-9
dirichlet = float(mp.quadosc(lambda t: mp.sin(t) / t, [0, mp.inf], omega=1))
mediated = -2 / Eph * coupling / (2 * pi**2 * r) * dirichlet
assert abs(mediated / (-e**2 * diel / (4 * pi * eps0 * r)) - 1) < 1e-8

# ---------- shift in SI units straight from the momentum sum
q, mu, w = momentum_grid()
for x in (0.2, 0.6, 0.9):
    denom = Eph + hbar**2 * k0**2 * (q * q - 2 * x * q * mu) / (2 * m)
    si_shift = -coupling * k0 / (4 * pi**2) * np.sum(w / denom)
    assert abs(si_shift / (alpha * Eph * shift_formula(x)) - 1) < 1e-4

# ---------- shift from diagonalization, extrapolated to weak coupling
for x in (0.3, 0.8, 0.95):
    a = 2e-4
    weak = (2 * shift_diagonalization(x, a / 2) / (a / 2)
            - shift_diagonalization(x, a) / a)
    assert abs(weak / shift_formula(x) - 1) < 2e-4

# ---------- small-k curvature (polaron mass) and threshold value
assert abs((shift_quadrature(0.1).real + 1) / 0.01 + 1 / 6) < 2e-3
assert abs(shift_quadrature(1.0).real + pi / 2) < 1e-5

# ---------- slope and its divergence, by differences of the quadrature
scaled = []
for gap in (0.5, 0.1, 1e-2, 1e-3, 1e-4):
    x, h = 1 - gap, gap / 50
    num = (shift_quadrature(x + h) - shift_quadrature(x - h)).real / (2 * h)
    assert abs(num / slope_formula(x) - 1) < 1e-3
    scaled.append(-num * np.sqrt(2 * gap))
assert abs(scaled[-1] - 1) < 0.03
assert abs(scaled[-1] - 1) < abs(scaled[-2] - 1) < abs(scaled[-3] - 1)


# ---------- origin of the divergence: final electrons nearly at rest
def slow_share(x, pmax=0.1):
    """Share of the slope from the energy-denominator term alone,
    for final electron momenta below pmax*k0."""
    width = np.sqrt(1 - x * x)

    def f(p):
        return p * np.log((x + p) / (x - p)) / (p * p + width**2)**2
    cuts = [0.0] + [c * width for c in (1, 5, 20) if c * width < pmax]
    cuts.append(pmax)
    part = sum(quad(f, a, b)[0] for a, b in zip(cuts[:-1], cuts[1:]))
    return -2 / pi * part / slope_formula(x)


share_half, share_edge = slow_share(0.5), slow_share(1 - 1e-6)
assert share_half < 0.1 and share_edge > 0.95

# ---------- above threshold: real part and emission rate
for x in (1.05, 1.2, 2.0):
    z = shift_quadrature(x)
    assert abs(z.real + pi / (2 * x)) < 1e-5
    assert abs(-2 * z.imag - 2 * np.arccosh(x) / x) < 1e-5

# ---------- absorption: no real shift, only broadening
for x in (0.3, 1.0, 1.7):
    z = shift_quadrature(x, phonon=-1)
    assert abs(z.real) < 1e-5
    assert abs(-2 * z.imag - 2 * np.arcsinh(x) / x) < 1e-5

# ---------- spurious maximum of the second-order band
x_max = brentq(lambda x: 2 * x + alpha * slope_formula(x), 0.9, 1 - 1e-9)
band = [y * y + alpha * shift_quadrature(y).real
        for y in (x_max - 2e-4, x_max, x_max + 2e-4)]
assert band[1] > band[0] and band[1] > band[2]
assert 0.5 < (1 - x_max**2) / (alpha**2 / 4) < 1.5

# ---------- self-consistent band: closed equation, end point, slopes
for x in (0.5, 0.9, 1.0):
    direct = shift_diagonalization(x, alpha, edge_lowering=alpha)
    assert abs(direct / shift_selfconsistent(x, alpha) - 1) < 1e-3
x_end = brentq(lambda x: x**3 - (1 - alpha) * x - pi * alpha / 2,
               1.0, 1.5, xtol=1e-15, rtol=1e-15)
s_far = slope_selfconsistent(x_end - 1e-5, alpha, 1e-6)
s_near = slope_selfconsistent(x_end - 1e-6, alpha, 1e-7)
assert 0 < s_near < 0.2 * s_far and s_far < 0.05
s_thr = slope_selfconsistent(1.0, alpha)
assert abs(s_thr - slope_selfconsistent(1.0, alpha, 1e-5)) < 1e-3

# ---------- output
print("INPUTS (rough regime of an n-type GaAs channel)")
print(f"band mass                      {mass_ratio:.3f} m0")
print(f"LO phonon energy               {phonon_meV:.1f} meV")
print(f"dielectric constants           {eps_inf:.1f} (high), "
      f"{eps_static:.1f} (static)")
print(f"gap, lattice constant          {gap_eV:.2f} eV, {lattice_nm:.3f} nm")
print(f"density, field, layer          {density_cm3:.0e} cm^-3, "
      f"{field_kVcm:.1f} kV/cm, {layer_nm:.0f} nm")
print("DERIVED SCALES")
print(f"threshold wavenumber k0        {k0*1e-9:.4f} nm^-1")
print(f"polaron length 1/k0            {1e9/k0:.3f} nm")
print(f"bare velocity at k0            {v0*1e-5:.3f} x1e7 cm/s")
print(f"Froehlich constant alpha       {alpha:.5f}")
print(f"shift at k=0                   {-alpha*phonon_meV:.3f} meV")
print(f"shift at k=k0                  {-pi/2*alpha*phonon_meV:.3f} meV")
print(f"polaron mass                   {mass_ratio/(1-alpha/6):.5f} m0")
print("APPROACH TO THRESHOLD: k/k0; second-order shift (meV);")
print(" its slope/hbar, band velocity (1e7 cm/s); self-consistent")
print(" shift (meV) and band velocity (1e7 cm/s)")
for x in (0.25, 0.5, 0.9, 0.99, 0.999, 0.9999):
    s = alpha * slope_formula(x)
    print(f"{x:.4f} {alpha*phonon_meV*shift_formula(x):8.3f} "
          f"{s*v0/2*1e-5:8.3f} {(2*x+s)*v0/2*1e-5:8.3f} "
          f"{shift_selfconsistent(x, alpha)*phonon_meV:8.3f} "
          f"{slope_selfconsistent(x, alpha)*v0/2*1e-5:8.3f}")
print(f"slope share, denominator term at final k<0.1k0: {100*share_half:.2f} % at k=0.5k0, "
      f"{100*share_edge:.1f} % at k=(1-1e-6)k0")
print(f"second-order band maximum at   {x_max:.6f} k0")
window = (1 - x_max**2) * phonon_meV
print(f"kinetic energy from there to k0 {window:.4f} meV")
print(f"self-consistent shift at k0    "
      f"{shift_selfconsistent(1.0, alpha)*phonon_meV:.3f} meV")
print(f"self-consistent velocity at k0 {s_thr*v0/2*1e-5:.3f} x1e7 cm/s")
print(f"self-consistent band ends at   {x_end:.5f} k0")
rate = 2 * alpha * omega * np.arccosh(1.2) / 1.2
print(f"emission rate at k=1.2k0       {rate*1e-12:.3f} ps^-1")
print("SIZE OF NEGLECTED EFFECTS")
for T in (300.0, 77.0):
    occ = 1 / np.expm1(Eph / (kB * T))
    broad = 2 * alpha * occ * np.arcsinh(1.0) * phonon_meV
    print(f"{T:.0f} K: phonon occupation {occ:.4f}, shift at k0 "
          f"{-(1+occ)*pi/2*alpha*phonon_meV:.3f} meV")
    print(f"{T:.0f} K: absorption broadening at k0 {broad:.4f} meV")
nonpar = (1 - mass_ratio)**2 / gap_eV
E_thr = phonon_meV * 1e-3
E_np = (np.sqrt(1 + 4 * nonpar * E_thr) - 1) / (2 * nonpar)
print(f"nonparabolic energy drop at k0 {(E_thr-E_np)*1e3:.3f} meV")
T = 300.0
dens = density_cm3 * 1e6
debye = np.sqrt(eps_static * eps0 * kB * T / (e**2 * dens))
screened = shift_quadrature(1.0, kappa=1 / (debye * k0)).real
plasmon = hbar * np.sqrt(dens * e**2 / (eps0 * eps_inf * m)) / meV
print(f"Debye length at 300 K          {debye*1e9:.2f} nm")
print(f"static screening cuts shift at k0 by "
      f"{100*(1-screened/(-pi/2)):.1f} % (upper estimate)")
print(f"plasmon energy                 {plasmon:.2f} meV")
Nc = 2 * (m * kB * T / (2 * pi * hbar**2))**1.5
print(f"density / band-edge density    {dens/Nc:.4f} at 300 K")
force = e * field_kVcm * 1e5
smear = (hbar**2 * force**2 / (2 * m))**(1 / 3) / meV
print(f"smearing, field across motion  {smear:.3f} meV")
spacing = 3 * pi**2 * hbar**2 / (2 * m * (layer_nm * 1e-9)**2) / meV
print(f"lowest subband spacing         {spacing:.3f} meV")
q_zone = (24 * pi**2)**(1 / 3) / (lattice_nm * 1e-9) / k0
lost = 2 / pi * quad(lambda y: 1 / (1 + y * y), q_zone, np.inf)[0]
print(f"finite zone cuts shift at k=0 by {100*lost:.2f} %")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough regime of an n-type GaAs channel)
band mass                      0.067 m0
LO phonon energy               36.0 meV
dielectric constants           10.9 (high), 12.9 (static)
gap, lattice constant          1.42 eV, 0.565 nm
density, field, layer          1e+16 cm^-3, 1.0 kV/cm, 100 nm
DERIVED SCALES
threshold wavenumber k0        0.2516 nm^-1
polaron length 1/k0            3.974 nm
bare velocity at k0            4.347 x1e7 cm/s
Froehlich constant alpha       0.07157
shift at k=0                   -2.577 meV
shift at k=k0                  -4.047 meV
polaron mass                   0.06781 m0
APPROACH TO THRESHOLD: k/k0; second-order shift (meV);
 its slope/hbar, band velocity (1e7 cm/s); self-consistent
 shift (meV) and band velocity (1e7 cm/s)
0.2500   -2.604   -0.014    1.073   -2.603    1.074
0.5000   -2.698   -0.033    2.140   -2.693    2.142
0.9000   -3.206   -0.182    3.731   -3.159    3.756
0.9900   -3.720   -0.887    3.417   -3.531    3.861
0.9990   -3.936   -3.245    1.098   -3.605    3.782
0.9999   -4.011  -10.761   -6.414   -3.613    3.769
slope share, denominator term at final k<0.1k0: 0.70 % at k=0.5k0, 98.4 % at k=(1-1e-6)k0
second-order band maximum at   0.999423 k0
kinetic energy from there to k0 0.0415 meV
self-consistent shift at k0    -3.614 meV
self-consistent velocity at k0 3.768 x1e7 cm/s
self-consistent band ends at   1.01919 k0
emission rate at k=1.2k0       4.061 ps^-1
SIZE OF NEGLECTED EFFECTS
300 K: phonon occupation 0.3306, shift at k0 -5.385 meV
300 K: absorption broadening at k0 1.5015 meV
77 K: phonon occupation 0.0044, shift at k0 -4.065 meV
77 K: absorption broadening at k0 0.0201 meV
nonparabolic energy drop at k0 0.761 meV
Debye length at 300 K          42.93 nm
static screening cuts shift at k0 by 8.8 % (upper estimate)
plasmon energy                 4.35 meV
density / band-edge density    0.0230 at 300 K
smearing, field across motion  1.785 meV
lowest subband spacing         1.684 meV
finite zone cuts shift at k=0 by 1.46 %
finished without a failed check
```
